\section*{Trap relaxation in the admittance of a double-Schottky grain boundary}

Two n-type grains meet at a plane whose traps have captured electrons. The negative sheet repels electrons on both sides, so two depletion layers stand back to back and current must cross the barrier between them. A change of voltage shifts this barrier at once, but the trapped charge that holds it up adjusts at the pace of capture and emission. What capacitance and conductance does that delay produce at the terminals?

Let the grains be identical, with donor density $N_d$ and permittivity $\varepsilon$. The plane holds $N_t$ acceptor traps per unit area at a single energy, a fraction $f$ of them filled. The right grain is at voltage $V$ relative to the left, so the barriers seen from the left and right are $\phi$ and $\phi+V$, in volts. In the depletion approximation the positive charges per area are
\begin{equation}
Q_L=\sqrt{2\varepsilon qN_d\phi},\qquad Q_R=\sqrt{2\varepsilon qN_d(\phi+V)},\qquad Q_L+Q_R=qN_tf .
\label{charge}
\end{equation}
The last equation is neutrality. Put $S=qN_tf/\sqrt{2\varepsilon qN_d}$, so that $\sqrt{\phi+V}+\sqrt{\phi}=S$. The product of this sum with the difference of the two roots is $V$, so the difference is $V/S$. Subtracting gives
\begin{equation}
\sqrt{\phi}=\tfrac12\left(S-\frac{V}{S}\right),
\end{equation}
valid for either sign of $V$ while $S^2>|V|$, so that both roots are positive. At given $V$ the occupation therefore fixes the barrier, and $f$ is the one slow variable.

Electrons reach the plane by thermionic flow. Those from the left form half of a Maxwell distribution, and so do those from the right. With $V_t=k_BT/q$ and non-degenerate grains, their densities at the plane are
\begin{equation}
n_L=\frac{N_d}{2}e^{-\phi/V_t},\qquad n_R=\frac{N_d}{2}e^{-(\phi+V)/V_t},\qquad n_s=n_L+n_R .
\end{equation}
The mean normal velocity in a half-Maxwellian is
\begin{equation}
\frac{\int_0^\infty v\,e^{-mv^2/2k_BT}dv}{\int_0^\infty e^{-mv^2/2k_BT}dv}=\sqrt{\frac{2k_BT}{\pi m}}=\frac{\bar v}{2},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}},
\end{equation}
so the arriving fluxes are $n_L\bar v/2$ and $n_R\bar v/2$.

An empty trap of cross-section $\sigma$ captures at the rate $cn_s$, with $c=\sigma\bar v$. Let a filled trap emit at the rate $cn_1$. Then
\begin{equation}
\frac{df}{dt}=c\left[(1-f)n_s-n_1f\right],\qquad f=\frac{n_s}{n_s+n_1}\ \text{(steady)}.
\label{trap}
\end{equation}
Detailed balance fixes $n_1$. In equilibrium $n_s=N_ce^{-(E_c-E_F)/k_BT}$, with $E_c$ the band edge at the plane, and $f/(1-f)=e^{(E_F-E_{\rm trap})/k_BT}$. Hence $n_1=n_s(1-f)/f=N_ce^{-E_t/k_BT}$, where $E_t=E_c-E_{\rm trap}$ is the trap depth and the level degeneracy is absorbed in it. Exchange with the valence band is left out.

The terminal current needs a count of electrons on each side. Let $\Gamma_L$ be the net flow out of the left depletion layer into the plane and $\Gamma_R$ the net flow from the plane into the right layer. Electrons that escape capture cross to the other side, and emitted electrons leave equally to both sides. Therefore
\begin{align}
\Gamma_L&=\frac{\bar v}{2}(n_L-n_R)+cN_t(1-f)n_R-\tfrac12cN_tn_1f,\\
\Gamma_R&=\frac{\bar v}{2}(n_L-n_R)-cN_t(1-f)n_L+\tfrac12cN_tn_1f .
\end{align}
Their difference is $N_t\,df/dt$, as it must be. Count the current density $J$ positive when electrons move from left to right. The left layer gains electrons at the rate $J/q-\Gamma_L$, and each gained electron lowers $Q_L$ by $q$. The same count on the right gives a second expression:
\begin{equation}
J=q\Gamma_L-\frac{dQ_L}{dt}=q\Gamma_R+\frac{dQ_R}{dt}.
\end{equation}
The two agree because $q(\Gamma_L-\Gamma_R)=d(Q_L+Q_R)/dt$. In their average the emission terms cancel:
\begin{equation}
J=q(n_L-n_R)U+\frac12\frac{d}{dt}(Q_R-Q_L),\qquad U=\tfrac12\left[\bar v-cN_t(1-f)\right].
\label{J}
\end{equation}

Now add a small voltage $v\,e^{i\omega t}$, with $v\ll V_t$ because the densities are exponential in the barriers. Write $\delta\phi$, $\delta f$ and $\delta Q=qN_t\delta f$ for the complex amplitudes. The layers respond through
\begin{equation}
C_L=\frac{dQ_L}{d\phi}=\sqrt{\frac{\varepsilon qN_d}{2\phi}}=\frac{\varepsilon}{w_L},\qquad C_R=\frac{\varepsilon}{w_R},
\end{equation}
where $w_L$ and $w_R$ are the depletion widths. With $C_s=C_L+C_R$ and $a=C_R/C_s$, neutrality becomes $C_L\delta\phi+C_R(\delta\phi+v)=\delta Q$, or
\begin{equation}
\delta\phi=\frac{\delta Q}{C_s}-a\,v .
\label{dphi}
\end{equation}
The applied voltage lowers the left barrier, and added trapped charge raises it.

The density changes are $\delta n_L=-n_L\delta\phi/V_t$ and $\delta n_R=-n_R(\delta\phi+v)/V_t$. Linearizing (\ref{trap}) and inserting (\ref{dphi}) gives
\begin{align}
i\omega\,\delta f&=-c(n_s+n_1)\delta f-\frac{c(1-f)}{V_t}\left(n_s\delta\phi+n_Rv\right)\nonumber\\
&=-\left[c(n_s+n_1)+\frac{c(1-f)n_s\,qN_t}{V_tC_s}\right]\delta f+\frac{c(1-f)n_s}{V_t}\left(a-\frac{n_R}{n_s}\right)v .
\end{align}
The steady state gives $n_s=f(n_s+n_1)$. Define
\begin{equation}
\frac1{\tau_0}=c(n_s+n_1),\qquad C_t=\frac{qN_tf(1-f)}{V_t}.
\end{equation}
The bracket is then
\begin{equation}
\frac1\tau=\frac1{\tau_0}\left(1+\frac{C_t}{C_s}\right),
\label{tau}
\end{equation}
and the drive term, multiplied by $qN_t$, is $(C_t/\tau_0)(a-n_R/n_s)v$. Dividing by $i\omega+1/\tau$,
\begin{equation}
\delta Q=\frac{K\,v}{1+i\omega\tau},\qquad K=\frac{C_t}{1+C_t/C_s}\left(a-\frac{n_R}{n_s}\right).
\label{K}
\end{equation}
Here $\tau_0$ is the relaxation time at a fixed barrier. The actual time is shorter because an extra trapped electron raises the barrier, which cuts the supply for further capture.

It remains to put $\delta Q$ into the current (\ref{J}). From the density changes,
\begin{equation}
\delta(n_L-n_R)=\frac{-(n_L-n_R)\delta\phi+n_Rv}{V_t},\qquad \delta U=\tfrac12cN_t\delta f .
\end{equation}
With (\ref{dphi}), the conduction part is $G_{hf}v-\Lambda\,\delta Q$, where
\begin{align}
G_{hf}&=\frac{qU}{V_t}\left[(n_L-n_R)a+n_R\right],\\
\Lambda&=(n_L-n_R)\left[\frac{qU}{V_tC_s}-\frac c2\right].
\end{align}
The displacement part is $\tfrac12i\omega[C_Rv+(C_R-C_L)\delta\phi]$. Since $C_R-C_L=(2a-1)C_s$, the terms in $v$ add up to $\tfrac12C_R[1-(2a-1)]=C_R(1-a)=C_LC_R/C_s$, and those in $\delta Q$ to $a-\tfrac12$. With $\beta=\tfrac12-a$ and $C_{hf}=C_LC_R/C_s$, the admittance per area is
\begin{equation}
Y=G_{hf}+i\omega C_{hf}-\frac{(\Lambda+i\omega\beta)K}{1+i\omega\tau}.
\end{equation}
The numerator can be written $\Lambda+i\omega\beta=\Lambda(1+i\omega\tau)-i\omega(\Lambda\tau-\beta)$, so
\begin{equation}
Y=G_0+i\omega C_{hf}+\frac{i\omega\,\Delta C}{1+i\omega\tau},\quad G_0=G_{hf}-\Lambda K,\quad \Delta C=K(\Lambda\tau-\beta).
\label{Y}
\end{equation}
Multiplying the last term of $Y$ above and below by $1-i\omega\tau$ separates $Y=G+i\omega C$ into
\begin{equation}
C(\omega)=C_{hf}+\frac{\Delta C}{1+\omega^2\tau^2},\qquad
G(\omega)=G_0+\frac{\Delta C\,\omega^2\tau}{1+\omega^2\tau^2}.
\label{CG}
\end{equation}
This is a Debye relaxation with one time constant. The conductance rises from $G_0$, the slope of the steady current-voltage curve, to $G_0+\Delta C/\tau=G_{hf}-\beta K/\tau$. The small difference from the frozen-trap conductance $G_{hf}$ is displacement current through unequal layers: $\delta Q$ falls as $1/\omega$, but its time derivative does not.

At zero bias the relaxation disappears. Then $C_L=C_R$ and $n_L=n_R$, so $a=n_R/n_s=\tfrac12$ and $K=0$. The reason is symmetry: reversing $V$ gives the mirror image of the same boundary, so the steady occupation is even in $V$ and has no linear term. This concerns the interface level only; deep bulk levels inside the depletion layers, which real ZnO has and this model omits, give a dispersion of their own at zero bias. For $V\ll V_t$,
\begin{equation}
a-\frac{n_R}{n_s}\simeq V\left(\frac1{4V_t}-\frac1{8\phi}\right),\qquad n_L-n_R\simeq\frac{n_sV}{2V_t},\qquad \beta\simeq\frac{V}{8\phi}.
\end{equation}
Both factors of $\Delta C$ are linear in $V$, so $\Delta C$ starts as $V^2$. Computed for the example below, the ratio of $\Delta C$ at 2 mV to that at 1 mV is 3.997.

Unequal doping lifts the cancellation. The linearized equations keep their form with the new $C_L$ and $C_R$, and equilibrium still requires $n_L=n_R$. Thus $\Lambda=0$, while $K$ contains $a-\tfrac12=-\beta$, and
\begin{equation}
\Delta C=-\beta K=\frac{C_t\,(a-\tfrac12)^2}{1+C_t/C_s}\geq0\qquad(V=0,\ \text{unequal grains}).
\end{equation}
This zero-bias term is a displacement effect and stays below $C_s(a-\tfrac12)^2$.

Under a bias of many $V_t$ the excess can be far larger. Then $n_R$ is negligible, and with $x=\tau/\tau_0$ equation (\ref{K}) gives $K=C_R(1-x)$. Let
\begin{equation}
p=\frac{cN_t(1-f)n_L}{n_L\bar v/2}=2\sigma N_t(1-f)
\end{equation}
be the probability that an arriving electron is captured. The model needs $p\ll1$, so that the traps do not deplete the stream they sample. Equation (\ref{tau}) gives $(1-x)/\tau=1/\tau-1/\tau_0=cn_L(1-f)qN_t/(V_tC_s)$. Dropping $c/2$ in $\Lambda$ then yields
\begin{equation}
\Lambda\tau\simeq\frac{qUn_L\tau}{V_tC_s}=\frac{(1-x)U}{cN_t(1-f)}=(1-x)\left(\frac1p-\frac12\right).
\end{equation}
To leading order in $p$,
\begin{equation}
\Delta C\simeq\frac{C_R(1-x)^2}{p},\qquad G_0\simeq x\,G_{hf}.
\label{large}
\end{equation}
The second result follows from $\Lambda K\simeq(qUn_L/V_tC_s)\,C_R(1-x)=G_{hf}(1-x)$.

A voltage step shows what this capacitance means. Right after the step the traps are frozen, the left barrier has dropped by $av$, and the conduction current has risen by $G_{hf}v$. As the traps fill, the barrier recovers and the extra current decays to $G_0v$. The transient carries the charge $\int_0^\infty\Lambda Kv\,e^{-t/\tau}dt=\Lambda\tau Kv$, which is the main part of $\Delta C\,v$. This charge has crossed the boundary. The charge stored in the traps is $Kv$, smaller by about the factor $p$, because roughly $1/p$ electrons cross for each one captured.

For numbers, take values in the rough range of a ZnO varistor boundary below breakdown: $N_d=10^{17}$ cm$^{-3}$, relative permittivity 9, effective mass 0.27 of the free mass, $N_t=3\times10^{12}$ cm$^{-2}$, $E_t=0.75$ eV, $\sigma=10^{-14}$ cm$^2$, 300 K and 1 V across the boundary. Solving (\ref{charge}) and (\ref{trap}) gives $f=0.685$ and a left barrier of 0.620 eV. The layers are 78.5 and 126.9 nm wide, so $C_L=101.5$, $C_R=62.8$ and $C_s=164.2$ nF/cm$^2$. With $V_t=25.85$ mV,
\begin{equation}
C_t=\frac{(1.602\times10^{-19}\,\mathrm C)(3\times10^{12}\,\mathrm{cm^{-2}})(0.685)(0.315)}{0.02585\ \mathrm V}\simeq4.01\times10^{3}\ \mathrm{nF/cm^2}.
\end{equation}
Thus $C_t/C_s=24.43$, and feedback shortens the relaxation time from $\tau_0=1.718$ s to $\tau=1.718/25.43=0.0676$ s, a relaxation frequency of 2.36 Hz. The excess capacitance follows from $K=60.3$ nF/cm$^2$, $\Lambda\tau=50.3$ and $\beta=0.118$:
\begin{equation}
\Delta C=60.3\,(50.3-0.118)\simeq3.03\times10^3\ \mathrm{nF/cm^2},
\end{equation}
which is 78 times $C_{hf}=38.8$ nF/cm$^2$. With $p=0.0189$ and $x=0.0393$, the estimate (\ref{large}) gives 3064 nF/cm$^2$, about 1% above the full formula. The conductance climbs from $G_0=1.851$ to $1.851+3028/67.58=46.7$ $\mu$S/cm$^2$; nF divided by ms is $\mu$S. Most of the change lies between 1 and 10 Hz, where $C$ falls from 2604 to 198 nF/cm$^2$ and $G$ rises from 8.7 to 44.3 $\mu$S/cm$^2$.

These formulas were tested against the nonlinear equations, integrated in time at 1 V with a 0.1 mV sinusoidal drive at $\omega\tau=0.3$, 1, 4 and 30. The current was taken separately from the left and right balances. The largest deviation of $C$ or $G$, relative to (\ref{CG}), was $3\times10^{-7}$. At zero bias the same integration, at $\omega\tau=0.5$ and 2, returned 49.40 nF/cm$^2$, the depletion capacitance alone.

With the material parameters held fixed, raising the bias from 0.1 to 1.5 V lowers the barrier from 0.635 to 0.613 eV and shortens $\tau$ from 99 to 59 ms. Meanwhile $\Delta C$ stays between 2877 and 3240 nF/cm$^2$ at the five biases computed, without a steady trend. Equation (\ref{large}) shows two opposing factors once $n_R$ is negligible: $C_R$ falls as the right layer widens, while $1/p$ grows as the traps fill. The barrier is pinned because traps are available to fill. If $f$ approaches 1, $C_t$ and $K$ vanish, $\tau$ tends to $\tau_0$, and $G_0$ rises to $G_{hf}$: in that limit the pinning and the relaxation are both lost. On the way $\Delta C$ first grows with $1/p$, to about $1.8\times10^4$ nF/cm$^2$ at 4.5 V, and it falls below 100 nF/cm$^2$ only by 5.5 V. For these parameters the limit thus lies above the voltage, discussed at the end, at which holes make the model invalid, and it should not be read as the mechanism of varistor breakdown.

The cross-section is the least certain input for a real boundary. At fixed bias and trap density it does not affect the steady $f$, but $\tau$ varies as $1/\sigma$ and, by (\ref{large}), so does $\Delta C$ while $p\ll1$. The factor of 78 is therefore a property of this parameter set, not an observed value for ZnO.

Among the corrections estimated here that keep the barrier uniform, tunnelling changes $\tau$ most. The fields at the plane are 0.158 MV/cm on the left and 0.255 MV/cm on the right. For an electron at energy $zk_BT$ below the band edge at the plane, a triangular barrier in field $F$ gives the transmission
\begin{equation}
e^{-\alpha z^{3/2}},\qquad \alpha=\frac{4\sqrt{2m}\,(k_BT)^{3/2}}{3\hbar qF},
\end{equation}
from $2\int\kappa\,dx$ with $\hbar\kappa=\sqrt{2m(zk_BT-qFx)}$. Weighting with the thermal factor $e^z$ multiplies a thermionic rate by $1+\int e^{z-\alpha z^{3/2}}dz$. This is 3.4 for trap exchange with the left grain and 6.4 with the right. With these factors held fixed in the trap equation, the barrier settles at 0.611 eV and $\tau$ drops to 14 ms, about five times shorter. Flow through the barrier top, where both triangles must be crossed, is enhanced by 2.3. Since $p$ compares capture with crossing, $\Delta C$ would change as well; that change was not computed. These factors are rough and err on the high side: with $\alpha$ near 1 the weight lies at the barrier top, where the bare exponent sets the transmission to 1 and ignores reflection, and capture follows the density at the plane rather than the flux. A direct solution of the Schr\"odinger equation in the parabolic barrier gives 2.0 for the flow and density gains of 1.8 and 3.2 from the left and right, which put $\tau$ at 27 ms. The relaxation time of the example is thus an order-of-magnitude figure.

Other corrections to the uniform barrier are smaller. For a rough mobility of 100 cm$^2$/Vs, diffusion up the left barrier, against the field, can supply electrons at an effective velocity $\mu F=1.6\times10^7$ cm/s, to be compared with an emission velocity $\bar v/4=5.2\times10^6$ cm/s. The two act in series and reduce the supply to 0.75 of its thermionic value. The free-carrier tail of the left layer lowers its charge by 2%.

Lateral disorder can also change the shape of the response if its charge is frozen. A ripple $\delta N_k$ of trapped electrons, of wavenumber $k$, between depletion edges treated as conducting planes, shifts the potential by an amount of magnitude
\begin{equation}
\frac{q\,\delta N_k}{\varepsilon k(\coth kw_L+\coth kw_R)+C_t}.
\end{equation}
The term $C_t$ describes traps that refill in response and is absent if their charge is frozen. Random trap positions give ripples of equal mean square at all $k$, of strength $N_tf$ per area for frozen charge. With refilling the strength is $N_tf^2$, because then only the trap density is random and the mean occupation follows the potential. Summing the squared shifts with weight $k\,dk/2\pi$ up to $k=1/(8.3\ \mathrm{nm})$, a cut-off set by the thermal wavelength, gives, to first order in the ripple, an rms variation of 94 mV for frozen charge and 12 mV with refilling. One rms step then changes the local electron density by a factor of about 40 or 1.6. The second figure is fragile. Halving or doubling the cut-off wavenumber moves the 12 mV to 7 or 20 mV (the 94 mV to 80 or 105 mV), and it describes only the time-averaged potential. The occupation also fluctuates thermally about its mean, with variance $k_BTC_t/[C_k(C_k+C_t)]$ per mode, $C_k=\varepsilon k(\coth kw_L+\coth kw_R)$, which amounts to about 19 mV at the same cut-off; random donors give 4 mV with refilling and 38 mV without. Added in quadrature, these raise the spread with refilling to about 23 mV, a factor of 2.5 in density. The large spread of local rates for frozen charge, like a spread of trap energies, would be expected to broaden the single Debye step. How much the smaller spread with refilling broadens it is not settled by this estimate.

The description also has an upper limit in voltage. At 1 V an electron arrives in the right grain with at most about 1.6 eV from the barrier drop, well below the gap of roughly 3.3 eV. Near 3 V per boundary that energy exceeds the gap. This is necessary for creating electron-hole pairs but not sufficient, since conservation of momentum as well as energy generally puts the threshold somewhat higher. Once pairs are created, holes drawn to the plane add a second charge variable that these equations do not contain. The numerical output below lists the full working point and the bias series.

\section*{Numbers as computed}
\begin{verbatim}
Inputs: T = 300 K, eps_r = 9.0, m*/m = 0.27, V = 1.0 V
Nd = 1.0e+17 cm^-3, Nt = 3.0e+12 cm^-2, Et = 0.75 eV
capture cross-section = 1.0e-14 cm^2
thermal voltage = 25.852 mV, mean speed = 2.071e+07 cm/s
Nc = 3.521e+18 cm^-3, n1 = 8.855e+05 cm^-3
zero bias: f = 0.5377, barrier = 0.6540 eV, tau = 103.4 ms
zero bias: Chf = 49.40 nF/cm^2, G = 32.59 uS/cm^2
zero bias: simulated C = 49.40 to 49.40 nF/cm^2
working point: f = 0.6849, left barrier = 0.6199 eV
interface electrons nL = 1.925e+06 cm^-3, nR = 3.1e-11 cm^-3
depletion widths: left 78.5 nm, right 126.9 nm
CL = 101.5, CR = 62.8, Cs = 164.2 nF/cm^2
trap capacitance Ct = 4012 nF/cm^2, Ct/Cs = 24.43
tau0 = 1.718 s, tau = 67.58 ms
relaxation frequency = 2.355 Hz
K = 60.31 nF/cm^2, Lambda*tau = 50.32, 1/2-aR = 0.1178
capture probability per crossing p = 0.01891
Chf = 38.78 nF/cm^2, dC = 3028 nF/cm^2, ratio 78.1
large-bias estimate of dC = 3064 nF/cm^2
current density = 3.163 uA/cm^2
G0 = 1.851, Ghf = 46.757, G(infinity) = 46.652 uS/cm^2
steady-curve slope by differences = 1.851 uS/cm^2
C at w*tau=1: simulated 1552.5, formula 1552.5 nF/cm^2
largest relative deviation, simulation vs formula = 2.9e-07
dC(2 mV)/dC(1 mV) = 3.9970
    0.1 Hz: C =   3060.85 nF/cm^2, G =    1.931 uS/cm^2
    1.0 Hz: C =   2603.86 nF/cm^2, G =    8.694 uS/cm^2
   10.0 Hz: C =    197.89 nF/cm^2, G =   44.298 uS/cm^2
  100.0 Hz: C =     40.46 nF/cm^2, G =   46.627 uS/cm^2
 1000.0 Hz: C =     38.80 nF/cm^2, G =   46.652 uS/cm^2
V = 0.10 V: barrier 0.6354 eV, f 0.550, tau 99.0 ms, dC 2877 nF/cm^2
V = 0.25 V: barrier 0.6320 eV, f 0.577, tau 90.7 ms, dC 3046 nF/cm^2
V = 0.50 V: barrier 0.6277 eV, f 0.616, tau 80.6 ms, dC 2982 nF/cm^2
V = 1.00 V: barrier 0.6199 eV, f 0.685, tau 67.6 ms, dC 3028 nF/cm^2
V = 1.50 V: barrier 0.6125 eV, f 0.743, tau 59.3 ms, dC 3240 nF/cm^2
interface fields: left 0.158, right 0.255 MV/cm
tunnelling factors: trap-left 3.35, trap-right 6.42, barrier top 2.26
with trap tunnelling: barrier 0.6106 eV, tau 13.99 ms
diffusion-limited supply factor (mobility 100 cm^2/Vs) = 0.75
free-carrier tail lowers left depletion charge by 2.1 %
degeneracy measure Nd/Nc = 0.028
thermal wavelength (disorder cut-off) = 8.28 nm
rms disorder: frozen traps 94 mV, self-screened 12 mV
grain resistance x G(infinity), 10 um grain = 2.9e-08
largest electron energy = 1.62 eV, gap about 3.3 eV
\end{verbatim}
